# Converting one-vacancy Monte Carlo time into physical ordering time: verification in Python

```python
"""
Result under test: one-vacancy kinetic Monte Carlo (KMC) time becomes physical time by
    t_phys = t_KMC * c_sim / c_eq,   c_sim = (vacancies in box) / (sites in box),
because at fixed temperature ordering depends on time only through dose = integral of c * Gamma dt when c is
small and the box is clearly larger than its ordered regions.
Model: bcc AB alloy, spins +1 (A), -1 (B), 0 (vacancy), energy J*s*s' per neighbour bond
plus a constant bond energy eps0.  K = J/kT.  Gamma = jump rate to one neighbour at zero
energy change.  field = sum of the eight neighbouring spins.
eta = bond order = minus the mean of s*s' over neighbour bonds.
Equilibrium vacancy fraction: c_eq = exp(S_f/k - E_f/kT) * A, with E_f = -4*eps0 and
A = <1/(2 cosh(K*field))> * exp(-f/kT), f = ordering free energy per atom.
"""
import itertools
from math import comb
import numpy as np
from scipy.constants import physical_constants

rng = np.random.default_rng(20)
k_B = physical_constants["Boltzmann constant in eV/K"][0]

# Rough typical inputs for the regime of equiatomic Fe-Co
T = 800.0            # anneal temperature, K
T_quench = 1100.0    # temperature before the quench, K
J = 0.0135           # ordering energy per bond, eV
E_form = 1.7         # vacancy formation energy, eV
S_form = 2.0         # vacancy formation entropy, k
E_mig = 0.9          # migration energy, eV
attempt = 1.0e13     # attempt frequency, 1/s
a_nm = 0.286         # lattice constant, nm
sink_nm = 1000.0     # distance between vacancy sinks, nm
eta_goal = 0.25      # bond order that defines the ordering time
K = J / (k_B * T)


def neighbour_table(L):
    """Eight neighbours of each site; corner sites first, then centre sites."""
    x, y, z = np.indices((L, L, L)).reshape(3, -1)
    corner, centre = [], []
    for i, j, k in itertools.product((0, 1), repeat=3):
        corner.append(L**3 + ((x-i) % L * L + (y-j) % L) * L + (z-k) % L)
        centre.append(((x+i) % L * L + (y+j) % L) * L + (z+k) % L)
    return np.concatenate([np.array(corner).T, np.array(centre).T])


def random_alloy(L, n_vac, copies):
    """Independent random boxes with n_vac vacancies each."""
    N = 2 * L**3
    row = np.ones(N)
    row[(N - n_vac + 1) // 2:] = -1.0
    row[N - n_vac:] = 0.0
    spins = rng.permuted(np.tile(row, (copies, 1)), axis=1)
    vac = np.nonzero(spins == 0)[1].reshape(copies, n_vac)
    return spins, vac


def run_kmc(L, spins, vac, dose_start=0.0, dose_end=3.0, eta_stop=0.33):
    """Residence-time KMC for many boxes at once; changes spins and vac in place.
    Returns histories of dose, eta and the dose integral of energy/kT."""
    nb = neighbour_table(L)
    R, N = spins.shape
    n = vac.shape[1]
    rows, base = np.arange(R), np.arange(R) * N
    S = spins.reshape(-1)
    field = spins[:, nb].sum(axis=2)
    H = field.reshape(-1)
    energy = 0.5 * K * (spins * field).sum(axis=1)
    bonds = 4 * N - 8 * n
    dose = np.zeros(R) + dose_start
    integral = np.zeros(R)
    every = max(1, N // 30)
    history = [(dose.copy(), -energy / (K * bonds), integral.copy())]
    step = 0
    while True:
        target = nb[vac] + base[:, None, None]
        s = S[target]
        h_vac = H[vac + base[:, None]]
        dE = (K * s * (h_vac[:, :, None] - s - H[target])).reshape(R, -1)
        rate = np.exp(-0.5 * dE) * (s * s).reshape(R, -1)
        cumulative = np.cumsum(rate, axis=1)
        total = cumulative[:, -1]
        pick = (cumulative <= (rng.random(R) * total)[:, None]).sum(axis=1)
        which = pick // 8
        old = vac[rows, which]
        new = nb[old, pick % 8]
        d_dose = n / (N * total)
        dose += d_dose
        integral += energy * d_dose
        energy += dE[rows, pick]
        atom = S[new + base]
        S[old + base] = atom
        S[new + base] = 0.0
        H[nb[old] + base[:, None]] += atom[:, None]
        H[nb[new] + base[:, None]] -= atom[:, None]
        vac[rows, which] = new
        step += 1
        if step % every == 0:
            eta = -energy / (K * bonds)
            history.append((dose.copy(), eta, integral.copy()))
            if dose.min() >= dose_end or eta.mean() > eta_stop:
                break
    recount = 0.5 * K * (spins * spins[:, nb].sum(axis=2)).sum(axis=1)
    assert np.allclose(recount, energy, atol=1e-6)   # running energy has no drift
    return [np.array(part) for part in zip(*history)]


def dose_at_goal(dose, eta):
    """Dose at which the mean bond order passes eta_goal, and its standard error."""
    R = dose.shape[1]
    grid = np.linspace(dose[0].max(), dose[-1].min(), 200)
    curves = np.array([np.interp(grid, dose[:, r], eta[:, r]) for r in range(R)])
    mean = curves.mean(axis=0)
    assert mean[0] < eta_goal < mean[-1], (mean[0], mean[-1])
    i = int(np.argmax(mean > eta_goal))
    frac = (eta_goal - mean[i-1]) / (mean[i] - mean[i-1])
    lo, hi = max(i - 20, 0), min(i + 20, 199)
    slope = (mean[hi] - mean[lo]) / (grid[hi] - grid[lo])
    error = curves[:, i].std(ddof=1) / np.sqrt(R) / slope
    return grid[i-1] + frac * (grid[i] - grid[i-1]), error


# --- Sampler against exact counting: in the 16-site box every site touches all eight
# sites of the other sublattice, so the canonical energy is a short sum.
spins, vac = random_alloy(2, 1, 400)
dose, eta, integral = run_kmc(2, spins, vac, dose_end=30.0, eta_stop=np.inf)
mid = len(dose) // 2
E_kmc = (integral[-1] - integral[mid]).sum() / (dose[-1] - dose[mid]).sum()
m = np.arange(8)     # A atoms on the sublattice that holds the vacancy
E_m = K * (2*m - 7) * (8 - 2*m)
weight = np.array([comb(7, int(q)) * comb(8, 8 - int(q)) for q in m]) * np.exp(-E_m)
E_exact = (weight * E_m).sum() / weight.sum()
assert abs(E_kmc / E_exact - 1) < 0.01, (E_kmc, E_exact)    # sampling noise

# --- Ordering with one vacancy in boxes of different size
results = {}
for L, copies in ((3, 2000), (5, 480), (7, 176), (10, 64), (12, 40)):
    spins, vac = random_alloy(L, 1, copies)
    dose, eta, _ = run_kmc(L, spins, vac)
    results[L] = dose_at_goal(dose, eta)
sites = {L: 2 * L**3 for L in results}
dose_goal = results[12][0]    # largest box, used for the physical time
dose_ten = results[10][0]     # reference for the tests inside the 2000-site box
# tolerances cover sampling noise and the remaining finite-box correction
assert abs(results[7][0] / dose_ten - 1) < 0.08, results
assert abs(dose_ten / dose_goal - 1) < 0.08, results
big = [7, 10, 12]
exponent = np.polyfit(np.log([sites[L] for L in big]),
                      np.log([results[L][0] * sites[L] for L in big]), 1)[0]
# an 8 % dose difference over a factor 2.9 in N already shifts the exponent by 0.075
assert abs(exponent - 1) < 0.10, (exponent, results)

# --- Same box, eight vacancies: raw time must fall by about eight
spins, vac = random_alloy(10, 8, 64)
dose, eta, _ = run_kmc(10, spins, vac)
dose_eight, error_eight = dose_at_goal(dose, eta)
time_ratio = dose_ten * sites[10] / (dose_eight * sites[10] / 8)
assert abs(time_ratio / 8 - 1) < 0.12, (time_ratio, results)

# --- What spoils the small box: its size or its vacancy fraction?
# 1 vacancy in 250 sites and 8 in 2000 have equal fractions but different box sizes.
size_effect = results[5][0] / dose_eight - 1
fraction_effect = dose_eight / dose_ten - 1
assert abs(size_effect) > abs(fraction_effect), (size_effect, fraction_effect)

# --- Vacancy number drops from eight to one on the way: total dose must still decide
spins, vac = random_alloy(10, 8, 64)
dose, eta, _ = run_kmc(10, spins, vac, dose_end=0.5 * dose_ten)
switch_dose = dose[-1].mean()
for q in range(1, 8):
    spins[np.arange(64), vac[:, q]] = 1.0 if q % 2 else -1.0
dose, eta, _ = run_kmc(10, spins, vac[:, :1].copy(), dose_start=dose[-1])
dose_switched, error_switched = dose_at_goal(dose, eta)
assert abs(dose_switched / dose_ten - 1) < 0.12, (dose_switched, dose_ten)

# --- Vacancy-fraction relation on a ring, by enumeration of all spin states
K_ring, n_ring = 0.5, 12
s = np.array(list(itertools.product((-1, 1), repeat=n_ring)))
w_full = np.exp(-K_ring * (s * np.roll(s, 1, axis=1)).sum(axis=1))
w_open = np.exp(-K_ring * (s[:, 1:] * s[:, :-1]).sum(axis=1))
ring_direct = w_open.sum() / w_full.sum()
inverse_cosh = 0.5 / np.cosh(K_ring * (s[:, 1] + s[:, -1]))
ring_formula = ((w_full * inverse_cosh).sum() / w_full.sum()
                * np.exp(np.log(w_full.sum()) / n_ring))
assert abs(ring_formula / ring_direct - 1) < 1e-3    # finite ring

# --- Equilibrium alloy without vacancies on a grid of K, heat-bath sampling
K_grid = K * np.arange(41) / 16
K4 = K_grid[:, None, None, None]
L_eq = 10
A_sub = np.ones((41, L_eq, L_eq, L_eq))
B_sub = -A_sub


def cube_sum(x, shift):
    for axis in (1, 2, 3):
        x = x + np.roll(x, shift, axis)
    return x


u = np.zeros(41)
lro = np.zeros(41)
inv_cosh = np.zeros(41)
kept = 0
for sweep in range(800):
    h = cube_sum(B_sub, 1)
    A_sub = np.where(rng.random(h.shape) * (1 + np.exp(2*K4*h)) < 1, 1.0, -1.0)
    h = cube_sum(A_sub, -1)
    B_sub = np.where(rng.random(h.shape) * (1 + np.exp(2*K4*h)) < 1, 1.0, -1.0)
    if sweep >= 200:
        u += (B_sub * h).mean(axis=(1, 2, 3)) / 2
        lro += abs(A_sub.mean(axis=(1, 2, 3)) - B_sub.mean(axis=(1, 2, 3))) / 2
        inv_cosh += (0.5 / np.cosh(K4 * h)).mean(axis=(1, 2, 3))
        kept += 1
u, lro, inv_cosh = u / kept, lro / kept, inv_cosh / kept
beta_f = -np.log(2) + np.concatenate(
    [[0.0], np.cumsum(0.5 * (u[1:] + u[:-1]) * np.diff(K_grid))])
# strongly ordered end: ground state plus single wrong atoms
f_limit = -4 * K_grid[-1] - np.exp(-16 * K_grid[-1])
assert abs(beta_f[-1] - f_limit) < 0.01, (beta_f[-1], f_limit)    # grid and sampling
factor_eq = inv_cosh[16] * np.exp(-beta_f[16])
factor_random = np.cosh(K)**8
eta_eq = -u[16] / 4
first = int(np.argmax(lro > 0.5))
T_low, T_high = J / (k_B * K_grid[first]), J / (k_B * K_grid[first - 1])

# --- Physical time
Gamma = attempt * np.exp(-E_mig / (k_B * T))
c_bare = np.exp(S_form - E_form / (k_B * T))
c_eq, c_random = c_bare * factor_eq, c_bare * factor_random
t_raw = dose_goal * sites[12] / Gamma
clock_factor = 1 / (sites[12] * c_eq)
t_phys = t_raw * clock_factor
t_random = t_raw / (sites[12] * c_random)

# --- Size of neglected effects
energy_factor = np.exp(0.1 / (k_B * T))
pair_share = 8 * c_eq * np.exp(E_form / 4 / (k_B * T))
travel_um = a_nm * np.sqrt(6 * dose_goal / c_eq) / 1000
c_quench = (np.exp(S_form - E_form / (k_B * T_quench))
            * np.cosh(J / (k_B * T_quench))**8)
# mean lifetime between two sinks, in units of spacing^2 / diffusivity
M = 200
second = (np.diag(-2*np.ones(M-1)) + np.diag(np.ones(M-2), 1)
          + np.diag(np.ones(M-2), -1)) * M**2
lifetime = np.linalg.solve(second, -np.ones(M-1)).sum() / M
assert abs(lifetime * 12 - 1) < 1e-3
dose_quench = c_quench * (sink_nm / a_nm)**2 / 12

print(f"Anneal temperature: {T:.0f} K; kT = {k_B*T:.5f} eV")
print(f"Ordering energy J: {J*1000:.1f} meV; K = J/kT = {K:.4f}")
print(f"Formation energy: {E_form} eV; formation entropy: {S_form} k")
print(f"Migration energy: {E_mig} eV; attempt frequency: {attempt:.1e} 1/s")
print(f"Lattice constant: {a_nm} nm; goal bond order: {eta_goal}")
print(f"16-site box, mean energy/kT: KMC {E_kmc:.3f}, exact {E_exact:.3f}")
print("One vacancy: sites, dose at goal, std error, raw time*Gamma, off largest box")
for L in results:
    d, e = results[L]
    off = 100 * (d / dose_goal - 1)
    print(f"  N = {sites[L]:5d}: {d:.4f}  {e:.4f}  {d*sites[L]:.1f}  {off:+.1f} %")
print(f"Exponent of raw time against N (three largest boxes): {exponent:.3f}")
print(f"Eight vacancies, N = 2000: dose {dose_eight:.4f}, error {error_eight:.4f}")
print(f"Raw time, one vacancy / eight vacancies: {time_ratio:.2f}")
print(f"Dose change, 8 in 2000 -> 1 in 250 (box size): {100*size_effect:+.1f} %")
print(f"Dose change, 1 -> 8 in 2000 (fraction): {100*fraction_effect:+.1f} %")
print(f"Eight then one vacancy: switch at mean dose {switch_dose:.4f}")
print(f"  dose at goal {dose_switched:.4f}, error {error_switched:.4f}")
print(f"Ring vacancy weight: direct {ring_direct:.5f}, formula {ring_formula:.5f}")
print(f"f/kT at K = {K_grid[-1]:.3f}: integral {beta_f[-1]:.4f}, limit {f_limit:.4f}")
print(f"Long-range order passes 0.5 between {T_low:.0f} and {T_high:.0f} K")
print(f"Equilibrium at anneal: bond order {eta_eq:.3f}, long-range {lro[16]:.3f}")
print(f"f/kT at anneal: {beta_f[16]:.4f}; mean 1/(2cosh): {inv_cosh[16]:.4f}")
print(f"Factor A: equilibrium {factor_eq:.3f}, frozen random {factor_random:.3f}")
print(f"exp(S_f/k - E_f/kT): {c_bare:.3e}")
print(f"Vacancy fraction: equilibrium {c_eq:.3e}, frozen random alloy {c_random:.3e}")
print(f"Simulated vacancy fraction, N = {sites[12]}: {1/sites[12]:.3e}")
print(f"Jump rate Gamma: {Gamma:.3e} 1/s")
print(f"Raw KMC time at goal, N = {sites[12]}: {t_raw*1e6:.2f} microseconds")
print(f"Clock factor c_sim/c_eq: {clock_factor:.3e}")
print(f"Physical ordering time from a random start: {t_phys:.1f} s = {t_phys/60:.2f} min")
print(f"Same with frozen-random-alloy vacancy fraction: {t_random:.1f} s")
print(f"Time factor for 0.1 eV activation error: {energy_factor:.2f}")
print(f"Share of vacancies in pairs (bond model): {pair_share:.1e}")
print(f"Vacancy travel in ordering time: {travel_um:.1f} um")
print(f"Sink spacing: {sink_nm/1000:.1f} um; lifetime*D/d^2: {lifetime:.5f}")
print(f"Vacancy fraction before quench if the alloy were random, {T_quench:.0f} K: {c_quench:.2e}")
print(f"Dose from these vacancies if all survive the quench: {dose_quench:.3f}")
print(f"  as a share of the dose a random start needs (with pre-quench order far less is needed): {dose_quench/dose_goal:.2f}")
print("finished without a failed check")
```

Output:

```
Anneal temperature: 800 K; kT = 0.06894 eV
Ordering energy J: 13.5 meV; K = J/kT = 0.1958
Formation energy: 1.7 eV; formation entropy: 2.0 k
Migration energy: 0.9 eV; attempt frequency: 1.0e+13 1/s
Lattice constant: 0.286 nm; goal bond order: 0.25
16-site box, mean energy/kT: KMC -7.942, exact -7.950
One vacancy: sites, dose at goal, std error, raw time*Gamma, off largest box
  N =    54: 0.1366  0.0025  7.4  -47.9 %
  N =   250: 0.2170  0.0049  54.2  -17.2 %
  N =   686: 0.2525  0.0058  173.2  -3.7 %
  N =  2000: 0.2500  0.0048  499.9  -4.7 %
  N =  3456: 0.2622  0.0058  906.1  +0.0 %
Exponent of raw time against N (three largest boxes): 1.019
Eight vacancies, N = 2000: dose 0.2533, error 0.0055
Raw time, one vacancy / eight vacancies: 7.89
Dose change, 8 in 2000 -> 1 in 250 (box size): -14.3 %
Dose change, 1 -> 8 in 2000 (fraction): +1.3 %
Eight then one vacancy: switch at mean dose 0.1294
  dose at goal 0.2560, error 0.0066
Ring vacancy weight: direct 0.88673, formula 0.88674
f/kT at K = 0.490: integral -1.9584, limit -1.9587
Long-range order passes 0.5 between 914 and 985 K
Equilibrium at anneal: bond order 0.728, long-range 0.838
f/kT at anneal: -0.8401; mean 1/(2cosh): 0.2550
Factor A: equilibrium 0.591, frozen random 1.165
exp(S_f/k - E_f/kT): 1.442e-10
Vacancy fraction: equilibrium 8.521e-11, frozen random alloy 1.680e-10
Simulated vacancy fraction, N = 3456: 2.894e-04
Jump rate Gamma: 2.139e+07 1/s
Raw KMC time at goal, N = 3456: 42.36 microseconds
Clock factor c_sim/c_eq: 3.396e+06
Physical ordering time from a random start: 143.8 s = 2.40 min
Same with frozen-random-alloy vacancy fraction: 73.0 s
Time factor for 0.1 eV activation error: 4.27
Share of vacancies in pairs (bond model): 3.2e-07
Vacancy travel in ordering time: 38.9 um
Sink spacing: 1.0 um; lifetime*D/d^2: 0.08333
Vacancy fraction before quench if the alloy were random, 1100 K: 1.30e-07
Dose from these vacancies if all survive the quench: 0.133
  as a share of the dose a random start needs (with pre-quench order far less is needed): 0.51
finished without a failed check
```
